**Transition frequency of a thin-film transistor: estimate, saturated channel and real device**

For mobility $\mu$, overdrive $V$ and channel length $L$, the program compares the full-capacitance estimate $\mu V/(2\pi L^2)$ with the saturated-channel result $3\mu V/(4\pi L^2)$. It asserts that the closed formulas agree with currents and charges found by quadrature and differentiated numerically, including the cases of small drain voltage, overdrive-dependent mobility, contact resistance and overlap. A discretized nonlinear channel, solved by Newton iteration and then linearized, tests the steady profile, the transit time and the low-frequency capacitance. Its unit-gain frequency is asserted to agree with that of the power series. For 1 cm²/Vs, 10 V and 10 µm, the output shows 1.592 MHz for the estimate, 2.387 MHz for the saturated channel and 2.379 MHz for the full small-signal solution. With the rough contact and overlap values chosen, the low-frequency result, without the direct gate-to-drain current through the overlap, falls to 0.807 MHz. The program also sizes diffusion, fields, self-heating (3.3 K at the centre of the channel, if it is heated uniformly and lies on a glass half-space) and the trap depth at which release keeps pace with the signal.

## Verification by program

```python
"""Transition frequency of an ideal thin-film transistor.

Result under test: with mobility mu, overdrive V and channel length L,
  full-gate-capacitance estimate  f_est = mu V / (2 pi L^2),
  saturated-channel result        f_T   = 3 mu V / (4 pi L^2).
The transition frequency is where |drain current / gate current| = 1.
Only the full small-signal solution locates this point; the other frequencies
are low-frequency estimates without direct gate-drain current.
u is the local overdrive, C the insulator capacitance per area, W the width.
Voltages are magnitudes, so the same program serves holes and electrons.
Inputs are in SI units; the discretized channel uses scaled units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Given numbers
mobility = 1e-4
overdrive = 10.0
length = 10e-6
# Rough typical values for a pentacene transistor on glass
width = 100e-6
thickness = 100e-9
permittivity_ratio = 3.9
drain_voltage = 15.0
contact_resistance_width = 5.0      # ohm metre, source side
overlap = 5e-6                     # per side
temperature = 300.0
glass_conductivity = 1.0           # W/(m K)
attempt_rate = 1e12                # 1/s
mobility_exponent = 0.5

cap_area = permittivity_ratio * const.epsilon_0 / thickness
cap_full = cap_area * width * length
thermal_voltage = const.k * temperature / const.e


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Closed formulas
gain_factor = width * mobility * cap_area / length
current = gain_factor * overdrive**2 / 2
transconductance = gain_factor * overdrive
f_est = mobility * overdrive / (2 * np.pi * length**2)
f_sat = 3 * mobility * overdrive / (4 * np.pi * length**2)
transit_time = 4 * length**2 / (3 * mobility * overdrive)


# Steady current and channel charge by quadrature over the local overdrive
def current_and_charge(v, v_drain=drain_voltage, exponent=0.0,
                       diffusion=0.0, chan=length):
    low = max(v - v_drain, 0.0)

    def weight(u):
        return (u / overdrive)**exponent * (u + diffusion)

    a = quad(weight, low, v, epsabs=0, epsrel=1e-10)[0]
    b = quad(lambda u: u * weight(u), low, v, epsabs=0, epsrel=1e-10)[0]
    return (width * cap_area * mobility * a / chan,
            width * cap_area * chan * b / a)


def slopes(function, v):
    step = 1e-3 * v
    i_hi, q_hi = function(v + step)
    i_lo, q_lo = function(v - step)
    return (i_hi - i_lo) / (2 * step), (q_hi - q_lo) / (2 * step)


def frequency(function, v=overdrive):
    gm, cap = slopes(function, v)
    return gm / (2 * np.pi * cap)


gm_num, cap_sat = slopes(current_and_charge, overdrive)
i_num, q_num = current_and_charge(overdrive)
assert close(i_num, current, 1e-8)
assert close(gm_num, transconductance, 1e-6)
assert close(cap_sat, 2 * cap_full / 3, 1e-6)
assert close(frequency(current_and_charge), f_sat, 1e-6)
assert close(1 / (np.pi * transit_time), frequency(current_and_charge), 1e-6)
f_double = frequency(lambda v: current_and_charge(v, chan=2 * length))
assert close(f_double, f_sat / 4, 1e-6)

# Small drain voltage: full capacitance, but a small transconductance
small_drain = 0.1
gm_lin, cap_lin = slopes(
    lambda v: current_and_charge(v, v_drain=small_drain), overdrive)
f_lin = gm_lin / (2 * np.pi * cap_lin)
assert close(cap_lin, cap_full, 1e-3)
assert close(f_lin, mobility * small_drain / (2 * np.pi * length**2), 1e-3)

# Mobility rising as a power of overdrive, and diffusion in a
# nondegenerate charge sheet of fixed thickness
f_power = frequency(
    lambda v: current_and_charge(v, exponent=mobility_exponent))
power_factor = (mobility_exponent + 3) / (mobility_exponent + 2)
assert close(f_power, power_factor * f_est, 1e-5)
f_diff = frequency(
    lambda v: current_and_charge(v, diffusion=thermal_voltage))
diff_shift = f_diff / f_sat - 1
assert close(diff_shift, thermal_voltage / overdrive, 0.05)

# Discretized nonlinear channel: position in L, overdrive in V,
# time in L^2/(mu V).  Newton iteration gives the steady state.
cells = 4000
h = 1 / cells
x = np.arange(1, cells) * h


def channel_matrix(u, omega):
    bands = np.zeros((3, len(u)), dtype=complex)
    bands[0, 1:] = -u[1:] / h**2
    bands[1] = 1j * omega + 2 * u / h**2
    bands[2, :-1] = -u[:-1] / h**2
    return bands


u = 1 - x
for _ in range(40):
    squares = np.concatenate(([1.0], u**2, [0.0]))
    residual = np.diff(squares, 2) / (2 * h**2)
    u = u + solve_banded((1, 1), channel_matrix(u, 0.0), residual).real
assert np.max(np.abs(u - np.sqrt(1 - x))) < 1e-5
profile = np.concatenate(([1.0], u, [0.0]))
transit_num = np.sum(h**2 / (profile[:-1] - profile[1:]))
assert close(transit_num * length**2 / (mobility * overdrive),
             transit_time, 1e-3)


def ac_currents(omega):
    drive = np.zeros(len(u), dtype=complex)
    drive[0] = 1 / h**2
    u_ac = solve_banded((1, 1), channel_matrix(u, omega), drive)
    drain = u[-1] * u_ac[-1] / h
    gate = 1j * omega * h * (0.5 + np.sum(u_ac))
    return drain, gate


drain_low, gate_low = ac_currents(1e-3)
assert close(abs(drain_low), 1.0, 1e-4)
assert close(abs(gate_low) / 1e-3, 2 / 3, 1e-4)


def series_ratio(omega):
    coefficient, total = 1.0 + 0j, 0j
    for k in range(1, 30):
        power = 1 + 1.5 * k
        coefficient *= 1j * omega / (power * (power - 1))
        total += coefficient * power
    return total


def grid_log_gain(omega):
    drain, gate = ac_currents(omega)
    return np.log(abs(drain / gate))


root_series = brentq(lambda w: abs(series_ratio(w)) - 1, 0.5, 3)
root_grid = brentq(grid_log_gain, 0.5, 3)
assert close(root_series, root_grid, 1e-4)
drain_one, gate_one = ac_currents(1.0)
assert abs(gate_one / drain_one - series_ratio(1.0)) < 1e-4
assert close(root_series, 1.5, 0.01)
f_full = root_grid * f_est

# Device with source resistance and electrode overlap, at low frequency.
# The source overlap lies outside the contact resistance, and the direct
# gate-drain current through the overlap is left out.
source_resistance = contact_resistance_width / width


def device(v, resistance, overlap_length):
    inner = brentq(
        lambda y: y + resistance * current_and_charge(y)[0] - v,
        1e-3, v + 1e-6, xtol=1e-13, rtol=1e-13)
    i, q = current_and_charge(inner)
    return i, q + 2 * width * overlap_length * cap_area * v


f_device = frequency(lambda v: device(v, source_resistance, overlap))
kr = gain_factor * source_resistance
inner_overdrive = (np.sqrt(1 + 2 * kr * overdrive) - 1) / kr
cap_device = (2 * cap_full / 3 + 2 * width * overlap * cap_area
              * (1 + kr * inner_overdrive))
f_device_formula = gain_factor * inner_overdrive / (2 * np.pi * cap_device)
assert close(f_device, f_device_formula, 1e-5)
f_sixth = frequency(lambda v: device(v, 0.0, length / 6))
assert close(f_sixth, f_est, 1e-5)
f_overlap_only = frequency(lambda v: device(v, 0.0, overlap))
assert f_device < f_overlap_only < f_est < f_full < f_sat

# Self-heating: uniformly heated rectangle on a glass half-space
heat_flux = current * drain_voltage / (width * length)
shape = 2 * (length * np.arcsinh(width / length)
             + width * np.arcsinh(length / width))
shape_num = 4 * quad(lambda y: np.arcsinh(width / (2 * y)),
                     0, length / 2, epsabs=0, epsrel=1e-9)[0]
assert close(shape_num, shape, 1e-6)
heating = heat_flux * shape / (2 * np.pi * glass_conductivity)

# Trap depth whose release rate equals the angular transition frequency,
# for traps that are mostly empty
omega_t = 2 * np.pi * f_sat
trap_depth = thermal_voltage * np.log(attempt_rate / omega_t)
rate_ratio = attempt_rate * np.exp(-trap_depth / thermal_voltage) / omega_t
phase = np.linspace(12 * np.pi, 14 * np.pi, 401)
trap = solve_ivp(lambda p, n: rate_ratio * (np.cos(p) - n),
                 (0, phase[-1]), [0.0], t_eval=phase,
                 rtol=1e-9, atol=1e-11)
trap_amplitude = (trap.y[0].max() - trap.y[0].min()) / 2
assert close(trap_amplitude, 1 / np.sqrt(2), 1e-3)

assert round(f_est / 1e6, 1) == 1.6

print("GIVEN")
print(f"mobility = {mobility*1e4:.1f} cm2/Vs")
print(f"overdrive = {overdrive:.1f} V")
print(f"channel length = {length*1e6:.1f} um")
print("ROUGH TYPICAL DEVICE PARAMETERS")
print(f"channel width = {width*1e6:.0f} um")
print(f"insulator thickness = {thickness*1e9:.0f} nm")
print(f"relative permittivity = {permittivity_ratio:.1f}")
print(f"drain voltage = {drain_voltage:.0f} V")
print(f"source contact R*W = {contact_resistance_width/10:.2f} kOhm cm")
print(f"overlap per side = {overlap*1e6:.1f} um")
print(f"temperature = {temperature:.0f} K")
print(f"glass heat conductivity = {glass_conductivity:.1f} W/(m K)")
print(f"trap attempt rate = {attempt_rate:.0e} 1/s")
print("IDEAL TRANSISTOR")
print(f"capacitance per area = {cap_area*1e5:.2f} nF/cm2")
print(f"full gate capacitance = {cap_full*1e12:.4f} pF")
print(f"saturated gate capacitance = {cap_sat*1e12:.4f} pF")
print(f"saturation current = {current*1e6:.2f} uA")
print(f"transconductance = {transconductance*1e6:.3f} uS")
print(f"transit time = {transit_time*1e9:.1f} ns")
print(f"estimate, full capacitance = {f_est/1e6:.3f} MHz")
print(f"saturated-channel f_T = {f_sat/1e6:.3f} MHz")
print(f"unit-gain Omega, series = {root_series:.4f}")
print(f"unit-gain Omega, grid = {root_grid:.4f}")
print(f"full small-signal f_T = {f_full/1e6:.3f} MHz")
print(f"small drain voltage = {small_drain:.1f} V")
print(f"low-frequency estimate at small drain voltage = {f_lin/1e6:.4f} MHz")
print("NEGLECTED EFFECTS")
print(f"overlap giving the estimate = {length/6*1e6:.2f} um per side")
print(f"low-frequency estimate, overlap only = {f_overlap_only/1e6:.3f} MHz")
print(f"source resistance = {source_resistance/1e3:.1f} kOhm")
print(f"internal overdrive = {inner_overdrive:.2f} V")
print(f"low-frequency estimate, contacts and overlap = {f_device/1e6:.3f} MHz")
print(f"mobility exponent = {mobility_exponent:.1f}")
print(f"low-frequency estimate with that exponent = {f_power/1e6:.3f} MHz")
print(f"thermal voltage = {thermal_voltage*1e3:.2f} mV")
print(f"diffusion shift, sheet of fixed thickness = {diff_shift*100:.2f} %")
print(f"insulator field at source = {overdrive/thickness/1e8:.2f} MV/cm")
print(f"mean channel field = {drain_voltage/length/1e8:.3f} MV/cm")
print(f"thickness/length = {thickness/length:.3f}")
print(f"heat flux = {heat_flux/1e4:.1f} W/cm2")
print(f"self-heating = {heating:.1f} K")
print(f"limiting depth of mostly empty traps = {trap_depth:.3f} eV")
print(f"trap response at that depth = {trap_amplitude:.3f}")
print("all assertions hold")
```

It prints:

```
GIVEN
mobility = 1.0 cm2/Vs
overdrive = 10.0 V
channel length = 10.0 um
ROUGH TYPICAL DEVICE PARAMETERS
channel width = 100 um
insulator thickness = 100 nm
relative permittivity = 3.9
drain voltage = 15 V
source contact R*W = 0.50 kOhm cm
overlap per side = 5.0 um
temperature = 300 K
glass heat conductivity = 1.0 W/(m K)
trap attempt rate = 1e+12 1/s
IDEAL TRANSISTOR
capacitance per area = 34.53 nF/cm2
full gate capacitance = 0.3453 pF
saturated gate capacitance = 0.2302 pF
saturation current = 17.27 uA
transconductance = 3.453 uS
transit time = 133.3 ns
estimate, full capacitance = 1.592 MHz
saturated-channel f_T = 2.387 MHz
unit-gain Omega, series = 1.4950
unit-gain Omega, grid = 1.4950
full small-signal f_T = 2.379 MHz
small drain voltage = 0.1 V
low-frequency estimate at small drain voltage = 0.0159 MHz
NEGLECTED EFFECTS
overlap giving the estimate = 1.67 um per side
low-frequency estimate, overlap only = 0.955 MHz
source resistance = 50.0 kOhm
internal overdrive = 9.26 V
low-frequency estimate, contacts and overlap = 0.807 MHz
mobility exponent = 0.5
low-frequency estimate with that exponent = 2.228 MHz
thermal voltage = 25.85 mV
diffusion shift, sheet of fixed thickness = 0.26 %
insulator field at source = 1.00 MV/cm
mean channel field = 0.015 MV/cm
thickness/length = 0.010
heat flux = 25.9 W/cm2
self-heating = 3.3 K
limiting depth of mostly empty traps = 0.287 eV
trap response at that depth = 0.707
all assertions hold
```
